# Why buckled Si(001) dimers look symmetric at room temperature: a numerical check

```python
# RESULT UNDER TEST: buckled Si(001) dimers look symmetric at room temperature
# because an STM pixel averages over very many flips. A zigzag image appears
# when coupling makes the two tilts unequally likely, even while flips go on.
# Symbols: Eb flip barrier (eV), x0 atom height above dimer centre (m),
# nu attempt frequency (1/s), k flip rate (1/s), tau pixel time (s),
# J, Jp couplings in a row and between rows (eV), m mean tilt (-1 to 1),
# kappa decay constant of the tunnelling wave function (1/nm).
# Alternate sites are relabelled so that a perfect zigzag has all s = +1,
# except in the single row beside a pinned dimer, which keeps the true tilts.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

qe = sc.e
kB = sc.k / qe
Eb, x0, J, Jp, tau = 0.10, 0.035e-9, 0.020, 0.002, 1e-3
work_function, core_split = 4.0, 0.5
mass = 2 * 28.0855 * sc.atomic_mass
T_room, T_cold = 300.0, 150.0

# ---------- flip rate of an unbiased dimer ----------
omega = np.sqrt(8 * Eb * qe / (mass * x0**2))
nu = omega / (2 * np.pi)


def rate(T, barrier=Eb):
    return nu * np.exp(-barrier / (kB * T))


def flux_rate(T):
    """Thermal one-way flux over the barrier top, by quadrature."""
    b = Eb / (kB * T)
    well = quad(lambda u: np.exp(-b * (1 - u * u)**2), 0, 3,
                points=[1.0], epsabs=1e-12)[0] * x0
    return np.sqrt(sc.k * T / (2 * np.pi * mass)) * np.exp(-b) / well


assert abs(flux_rate(30.0) / rate(30.0) - 1) < 0.01
# at room temperature the well is anharmonic: expected error is some percent
assert abs(flux_rate(T_room) / rate(T_room) - 1) < 0.15
k_room = rate(T_room)

# ---------- average of a randomly flipping tilt over one pixel ----------


def variance(c):
    """Variance of the pixel-averaged tilt, with c = k * tau."""
    return (1 - (1 - np.exp(-2 * c)) / (2 * c)) / c


rng = np.random.default_rng(7)
for c in (0.5, 5.0, 50.0):
    n_wait = int(c + 10 * np.sqrt(c) + 20)
    ends = np.cumsum(rng.exponential(1 / c, (20000, n_wait)), axis=1)
    assert ends[:, -1].min() > 1
    ends = np.minimum(ends, 1.0)
    dwell = np.diff(ends, axis=1, prepend=0.0)
    averages = dwell @ (-1.0)**np.arange(n_wait)
    # random starting tilt: the mean is zero, so the mean square is the variance
    assert abs(np.mean(averages**2) / variance(c) - 1) < 0.06

T_lone = Eb / (kB * np.log(nu * tau))
T_lone_slow = Eb / (kB * np.log(0.1 * nu * tau))
assert abs(brentq(lambda T: np.log(flux_rate(T) * tau), 30, 90) / T_lone - 1) < 0.01

# ---------- quantum correction to the classical rate ----------


def barrier_factor(y):
    return (y / 2) / np.sin(y / 2)


def quantum_factor(T):
    x = sc.hbar * omega / (sc.k * T)
    return np.sinh(x / 2) / (x / 2) * barrier_factor(x / np.sqrt(2))


x_room = sc.hbar * omega / (sc.k * T_room)
y_room = x_room / np.sqrt(2)
thermal_transmission = quad(
    lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / y_room)),
    -20, 50, points=[0.0], limit=200)[0]
level_sum = np.exp(-x_room * (np.arange(400) + 0.5)).sum()
assert abs(thermal_transmission / (x_room * level_sum)
           / quantum_factor(T_room) - 1) < 1e-6
T_lone_quantum = brentq(
    lambda T: np.log(rate(T) * quantum_factor(T) * tau), 35, 80)

# ---------- what the tip sees: average current, not average height ----------
kappa = np.sqrt(2 * sc.m_e * work_function * qe) / sc.hbar * 1e-9
h = x0 * 1e9
a = 2 * kappa * h


def height_difference(m):
    return np.arctanh(m * np.tanh(a)) / kappa


def tip_height(m, side, second_atom):
    """Tip height (nm) over one dimer end at fixed time-averaged current."""
    bond, setpoint = 0.23, np.exp(-2 * kappa * 0.7)

    def excess(z):
        total = 0.0
        for tilt in (1, -1):
            weight = (1 + tilt * m) / 2
            total += weight * np.exp(-2 * kappa * (z - side * tilt * h))
            if second_atom:
                r = np.hypot(bond, z + side * tilt * h)
                total += weight * np.exp(-2 * kappa * r)
        return np.log(total / setpoint)
    return brentq(excess, 0.2, 2.0, xtol=1e-13)


for m in (0.2, 0.65, 1.0):
    found = tip_height(m, 1, False) - tip_height(m, -1, False)
    assert abs(found - height_difference(m)) < 1e-9
lift = np.log(np.cosh(a)) / (2 * kappa)
assert abs(tip_height(0.0, 1, False) - 0.7 - lift) < 1e-9
full_two_atoms = tip_height(1.0, 1, True) - tip_height(1.0, -1, True)

# ---------- barrier of a dimer biased by its neighbours ----------


def biased_barriers(field):
    """Barriers out of the favoured and unfavoured well of the tilted quartic."""
    def energy(u):
        return Eb * (1 - u * u)**2 - field * u
    left, top, right = np.sort(np.roots([4 * Eb, 0, -4 * Eb, -field]).real)
    return energy(top) - energy(right), energy(top) - energy(left)


leave, back = biased_barriers(2 * J)
assert abs(leave - (Eb + 2 * J)) < 0.005 and abs(back - (Eb - 2 * J)) < 0.005

# ---------- relaxation of coupled dimers from their rate matrix ----------


def spins(n):
    return 1 - 2 * ((np.arange(2**n)[:, None] >> np.arange(n)) & 1)


def flip_rates(n, bonds, T):
    """Rates in units of k: half of the energy change enters the barrier."""
    s = spins(n)
    energy = -sum(c * s[:, i] * s[:, j] for i, j, c in bonds)
    partner = np.arange(2**n)[:, None] ^ (1 << np.arange(n))
    return partner, np.exp(-(energy[partner] - energy[:, None]) / (2 * kB * T))


def slowest(n, bonds, T):
    partner, w = flip_rates(n, bonds, T)
    matrix = np.diag(w.sum(axis=1))
    matrix[np.arange(2**n)[:, None], partner] = -1.0
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 1])[1]


def ring(n):
    return [(i, (i + 1) % n, J) for i in range(n)]


# independent check: follow a perfect zigzag in time with the full rate matrix
partner6, w6 = flip_rates(6, ring(6), T_room)
generator = np.diag(-w6.sum(axis=1))
generator[partner6, np.arange(64)[:, None]] = w6
start = np.zeros(64)
start[0] = 1.0
mean_spin = spins(6).mean(axis=1)
m_early = mean_spin @ expm(20 * generator) @ start
m_late = mean_spin @ expm(22 * generator) @ start
assert abs(np.log(m_early / m_late) / 2 / slowest(6, ring(6), T_room) - 1) < 1e-3

row_rate = k_room * slowest(10, ring(10), T_room)
rms_bound = np.sqrt(2 / (row_rate * tau))
T_row = brentq(lambda T: np.log(rate(T) * slowest(10, ring(10), T) * tau),
               70, 200, xtol=1e-3)
# two rows that see each other on both sides, five dimers each
patch = [(r * 5 + i, r * 5 + (i + 1) % 5, J) for r in (0, 1) for i in range(5)]
patch += [(i, 5 + i, 2 * Jp) for i in range(5)]
patch_rate = k_room * slowest(10, patch, T_room)

# ---------- zigzag beside a pinned dimer in one row ----------
t_room = np.tanh(J / (kB * T_room))
free = spins(9)
chain = np.hstack([np.ones((512, 1)), free])
weights = np.exp(-J * (chain[:, 1:] * chain[:, :-1]).sum(axis=1) / (kB * T_room))
pinned_means = weights @ chain / weights.sum()
assert np.allclose(pinned_means, (-t_room)**np.arange(10), atol=1e-12)
range_dimers = -1 / np.log(t_room)
spacing = 0.543 / np.sqrt(2)

# ---------- many rows: transfer matrix of a strip, periodic across rows ----------


def strip(L, T):
    s = spins(L)
    across = (s * np.roll(s, 1, axis=1)).sum(axis=1)
    log_m = (J * (s @ s.T) + Jp * (across[:, None] + across) / 2) / (kB * T)
    values, vectors = np.linalg.eigh(np.exp(log_m - log_m.max()))
    return s, values, vectors


def scaled_gap(L, T):
    values = strip(L, T)[1]
    return L * np.log(values[-1] / values[-2])


T_order = brentq(lambda T: 2 * Jp / (kB * T) + np.log(np.tanh(J / (kB * T))),
                 50, 600)
T_strip = brentq(lambda T: scaled_gap(6, T) - scaled_gap(8, T), 170, 260)
assert abs(T_strip / T_order - 1) < 0.01

s8, val, vec = strip(8, T_room)
state = s8[:, 0] * vec[:, -1]
amplitudes = (vec.T @ state)**2
many_rows = [amplitudes @ (val / val[-1])**n for n in range(5)]

# ---------- ordered surface at low temperature: biased, yet still moving ----------
s8, val, vec = strip(8, T_cold)
m_strip = abs(vec[:, -1] @ (s8[:, 0] * vec[:, -2]))
q = np.exp(-4 * Jp / (kB * T_cold))
m_cold = 1 - 2 * np.exp(-4 * J / (kB * T_cold)) * q / (1 - q)**2
assert abs((1 - m_cold) / (1 - m_strip) - 1) < 0.10
excursion_barrier = Eb + 2 * J + 2 * Jp
excursions = rate(T_cold, excursion_barrier)
assert excursions * tau > 1000 and m_cold > 0.9

# ---------- a fast probe: when do two core-level eigenvalues coincide? ----------
# Positions only: the broadened spectrum has one peak above k = delta/(2*sqrt(2)).
delta = core_split * qe / sc.hbar


def line_separation(k):
    m2 = np.array([[0.5j * delta - k, k], [k, -0.5j * delta - k]])
    return np.ptp(np.linalg.eigvals(m2).imag) / delta


assert line_separation(0.49 * delta) > 0.1
assert line_separation(0.51 * delta) < 1e-6
assert abs(line_separation(k_room) - 1) < 1e-4

print(f"barrier Eb                        {Eb:.2f} eV")
print(f"atom height above centre x0       {h:.3f} nm")
print(f"couplings J, J'                   {J*1e3:.0f}, {Jp*1e3:.0f} meV")
print(f"pixel time                        {tau*1e3:.0f} ms")
print(f"kB*T at 300 K                     {kB*T_room*1e3:.2f} meV")
print(f"attempt frequency nu              {nu:.3e} 1/s")
print(f"flip rate k, 300 K                {k_room:.3e} 1/s")
print(f"mean dwell time, 300 K            {1e12/k_room:.2f} ps")
print(f"flips per pixel, 300 K            {k_room*tau:.2e}")
print(f"rms pixel tilt, lone, 300 K       {np.sqrt(variance(k_room*tau)):.2e}")
print(f"rms pixel tilt at k*tau = 1       {np.sqrt(variance(1.0)):.3f}")
print(f"lone-dimer freezing T             {T_lone:.1f} K")
print(f"  same, prefactor 10x smaller     {T_lone_slow:.1f} K")
print(f"  same, with quantum factor       {T_lone_quantum:.1f} K")
print(f"flux rate / simple rate, 300 K    {flux_rate(T_room)/k_room:.3f}")
print(f"quantum rate factor, 300 K        {quantum_factor(T_room):.3f}")
print(f"work function                     {work_function:.1f} eV")
print(f"decay constant kappa              {kappa:.2f} 1/nm")
print(f"a = 2*kappa*x0                    {a:.3f}")
print(f"height difference, m = 1          {height_difference(1.0):.4f} nm")
print(f"  same, both atoms give current   {full_two_atoms:.4f} nm")
print(f"lift over a flat dimer, m = 0     {lift:.4f} nm")
print(f"barrier out of zigzag, Eb+2J      {Eb+2*J:.3f} eV")
print(f"  same, from biased double well   {leave:.4f} eV")
print(f"barrier back, Eb-2J               {Eb-2*J:.3f} eV")
print(f"  same, from biased double well   {back:.4f} eV")
print(f"slowest rate, 10-ring, 300 K      {row_rate:.2e} 1/s")
print(f"  same, two coupled rows of 5     {patch_rate:.2e} 1/s")
print(f"rms pixel tilt bound, 10-ring     {rms_bound:.2e}")
print(f"  as height difference            {height_difference(rms_bound):.1e} nm")
print(f"pattern freezing T, 10-ring       {T_row:.1f} K")
print(f"tanh(J/kB*T), 300 K               {t_room:.3f}")
print(f"zigzag range, one row, 300 K      {range_dimers:.2f} dimers")
print(f"  as length                       {range_dimers*spacing:.2f} nm")
print("zigzag size beside pinned dimer, 300 K: n, one row, 8 rows, nm (one row)")
for n in range(1, 5):
    print(f"  {n}  {t_room**n:.3f}  {many_rows[n]:.3f}  "
          f"{height_difference(t_room**n):.4f}")
print(f"ordering T, wall formula          {T_order:.1f} K")
print(f"ordering T, strips of 6 and 8     {T_strip:.1f} K")
print(f"mean zigzag, 150 K, formula       {m_cold:.4f}")
print(f"mean zigzag, 150 K, strip of 8    {m_strip:.4f}")
print(f"excursion barrier, ordered        {excursion_barrier:.3f} eV")
print(f"excursion rate, 150 K             {excursions:.2e} 1/s")
print(f"excursions per pixel, 150 K       {excursions*tau:.2e}")
print(f"core-level separation             {core_split:.1f} eV")
print(f"flip rate, eigenvalues coincide   {delta/2:.2e} 1/s")
print(f"that rate / k at 300 K            {delta/2/k_room:.0f}")
print("no test failed")
```

Running it gives:

```
barrier Eb                        0.10 eV
atom height above centre x0       0.035 nm
couplings J, J'                   20, 2 meV
pixel time                        1 ms
kB*T at 300 K                     25.85 meV
attempt frequency nu              5.331e+12 1/s
flip rate k, 300 K                1.114e+11 1/s
mean dwell time, 300 K            8.98 ps
flips per pixel, 300 K            1.11e+08
rms pixel tilt, lone, 300 K       9.47e-05
rms pixel tilt at k*tau = 1       0.753
lone-dimer freezing T             51.8 K
  same, prefactor 10x smaller     57.8 K
  same, with quantum factor       48.3 K
flux rate / simple rate, 300 K    0.932
quantum rate factor, 300 K        1.046
work function                     4.0 eV
decay constant kappa              10.25 1/nm
a = 2*kappa*x0                    0.717
height difference, m = 1          0.0700 nm
  same, both atoms give current   0.0229 nm
lift over a flat dimer, m = 0     0.0116 nm
barrier out of zigzag, Eb+2J      0.140 eV
  same, from biased double well   0.1430 eV
barrier back, Eb-2J               0.060 eV
  same, from biased double well   0.0631 eV
slowest rate, 10-ring, 300 K      2.53e+10 1/s
  same, two coupled rows of 5     1.47e+10 1/s
rms pixel tilt bound, 10-ring     2.81e-04
  as height difference            1.7e-05 nm
pattern freezing T, 10-ring       87.0 K
tanh(J/kB*T), 300 K               0.649
zigzag range, one row, 300 K      2.31 dimers
  as length                       0.89 nm
zigzag size beside pinned dimer, 300 K: n, one row, 8 rows, nm (one row)
  1  0.649  0.663  0.0413
  2  0.421  0.444  0.0259
  3  0.273  0.301  0.0166
  4  0.177  0.206  0.0107
ordering T, wall formula          210.2 K
ordering T, strips of 6 and 8     210.4 K
mean zigzag, 150 K, formula       0.9896
mean zigzag, 150 K, strip of 8    0.9892
excursion barrier, ordered        0.144 eV
excursion rate, 150 K             7.74e+07 1/s
excursions per pixel, 150 K       7.74e+04
core-level separation             0.5 eV
flip rate, eigenvalues coincide   3.80e+14 1/s
that rate / k at 300 K            3410
no test failed
```
